# Diamagnetic Rise of a Fang-Howard Subband in an In-Plane Magnetic Field: verification in Python

```python
# RESULT UNDER TEST: a weak in-plane field B raises the minimum of a subband by
#     D = e^2 B^2 Var(z) / (2 m_x),   Var(z) = <z^2> - <z>^2,
# at fixed confining potential, and Var(z) = 3/b^2 for the Fang-Howard state
#     psi(z) = sqrt(b^3/2) z exp(-b z/2),  z > 0.
# z: depth below the interface; m_z, m_x: masses (in free-electron masses)
# normal to the interface and in the plane across B; N_s, N_d: inversion and
# depletion charge per area. Internal units: eV and nm.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

HB = sc.hbar**2 / sc.m_e / sc.e * 1e18           # hbar^2/m0, eV nm^2
E2 = sc.e / sc.epsilon_0 * 1e9                   # e^2/eps0, eV nm
m_z, m_x = 0.916, 0.19
eps_si, eps_ox = 11.7, 3.9
N_s, N_d = 1.0e12 * 1e-14, 2.0e11 * 1e-14        # nm^-2
N_acc = 3.0e15 * 1e-21                           # acceptors, nm^-3
B_ex, T_ex = 10.0, 1.5                           # tesla, kelvin
barrier, m_ox = 3.1, 0.5                         # rough oxide barrier (eV), mass
e2s = E2 / eps_si


def inv_l2(B):
    """e B / hbar in nm^-2."""
    return sc.e * B / sc.hbar * 1e-18


def dia_coeff(B):
    """e^2 B^2 / (2 m_x) in eV/nm^2."""
    return HB / (2 * m_x) * inv_l2(B)**2


# ---- Fang-Howard averages from their definitions, with u = b z
u, t = sp.symbols('u t', positive=True)
dens = u**2 * sp.exp(-u) / 2
wave = u * sp.exp(-u / 2) / sp.sqrt(2)


def average(f):
    return sp.simplify(sp.integrate(sp.expand(f * dens), (u, 0, sp.oo)))


norm, mean_u, square_u = average(sp.Integer(1)), average(u), average(u**2)
inverse_u = average(1 / u)
slope2 = sp.integrate(sp.expand(sp.diff(wave, u)**2), (u, 0, sp.oo))
beyond = sp.simplify(sp.integrate(dens.subs(u, t), (t, u, sp.oo)))
hart_pot = sp.integrate(sp.expand(beyond.subs(u, t)), (t, 0, u))
hart_u = average(sp.expand(hart_pot))
var_u = sp.simplify(square_u - mean_u**2)
assert norm == 1 and mean_u == 3 and square_u == 12 and var_u == 3
assert sp.simplify(slope2 - sp.Rational(1, 4)) == 0
assert sp.simplify(hart_u - sp.Rational(33, 16)) == 0
c_mean, c_var, c_inv = float(mean_u), float(var_u), float(inverse_u)
c_kin, c_hart = float(slope2), float(hart_u)


# ---- variational inversion layer
def fh_level(b, B=0.0):
    """Subband minimum, measured from the band edge at the interface."""
    return (HB / (2 * m_z) * c_kin * b**2 + e2s * N_d * c_mean / b
            + e2s * N_s * c_hart / b + dia_coeff(B) * c_var / b**2)


def fh_total(b, B=0.0):
    """Total energy per electron: the mutual repulsion is counted once."""
    return fh_level(b, B) - 0.5 * e2s * N_s * c_hart / b


def best_b(energy):
    return minimize_scalar(energy, bounds=(0.3, 3.0), method='bounded',
                           options={'xatol': 1e-10}).x


N_star = N_d + 11 * N_s / 32
b = (12 * m_z * e2s * N_star / HB)**(1 / 3)
assert abs(best_b(fh_total) / b - 1) < 1e-6
var_fh = 3 / b**2
D_ex = dia_coeff(B_ex) * var_fh

# ---- direct diagonalisation on a grid, psi = 0 at both ends
h, n_grid = 0.01, 5000
z = h * np.arange(1, n_grid + 1)


def spectrum(potential, mass=m_z, count=1, vectors=False):
    diag = HB / (mass * h**2) + potential
    off = np.full(n_grid - 1, -HB / (2 * mass * h**2))
    return eigh_tridiagonal(diag, off, eigvals_only=not vectors,
                            select='i', select_range=(0, count - 1))


def band(k, B, potential):
    return spectrum(potential + HB / (2 * m_x) * (k + inv_l2(B) * z)**2)[0]


def band_minimum(B, potential):
    r = minimize_scalar(lambda k: band(k, B, potential), bounds=(-0.1, 0.05),
                        method='bounded', options={'xatol': 1e-7})
    return r.x, r.fun


# Potential whose exact ground state is the Fang-Howard function
v_exact = -HB * b / (2 * m_z * z)
e_zero, psi = spectrum(v_exact, vectors=True)
psi = np.abs(psi[:, 0]) / np.sqrt(h)
assert np.max(np.abs(psi - np.sqrt(b**3 / 2) * z * np.exp(-b * z / 2))) < 1e-3
shift, k_min = {}, {}
for B in (1.0, 2.0, B_ex):
    k_min[B], e_min = band_minimum(B, v_exact)
    shift[B] = e_min - e_zero[0]
miss = {B: 1 - shift[B] / (dia_coeff(B) * var_fh) for B in shift}
assert abs(miss[1.0]) < 2e-3
assert abs(k_min[2.0] / (-inv_l2(2.0) * 3 / b) - 1) < 1e-2
miss_ratio = miss[2.0] / miss[1.0]               # near 4 if the remainder is B^4; grid error 1-2 %
assert abs(miss_ratio - 4) < 0.5


# ---- numerical Hartree layer, one envelope shared by all electrons
def hartree(B):
    g = b**3 / 2 * z**2 * np.exp(-b * z)
    v_s, old = None, 0.0
    for _ in range(200):
        inside = cumulative_trapezoid(np.r_[0.0, g], dx=h)
        new = e2s * N_s * cumulative_trapezoid(np.r_[1.0, 1 - inside], dx=h)
        change = 1.0 if v_s is None else np.max(np.abs(new - v_s))
        v_s = new if v_s is None else 0.5 * (v_s + new)
        z_mean = h * np.sum(g * z)
        pot = e2s * N_d * z + v_s
        val, vec = spectrum(pot + dia_coeff(B) * (z - z_mean)**2, vectors=True)
        g = vec[:, 0]**2 / h
        if change < 1e-10 and abs(val[0] - old) < 1e-11:
            break
        old = val[0]
    else:
        raise AssertionError('Hartree iteration did not converge')
    z_mean = h * np.sum(g * z)
    variance = h * np.sum(g * (z - z_mean)**2)
    return val[0], val[0] - 0.5 * h * np.sum(g * v_s), z_mean, variance, pot


B_t = 2.0
lev0, tot0, z_h, var_h, v_h = hartree(0.0)
lev1, tot1 = hartree(B_t)[:2]
assert tot0 < fh_total(b)                        # variational bound
assert abs((tot1 - tot0) / (dia_coeff(B_t) * var_h) - 1) < 0.01
k_h, e_h = band_minimum(B_t, v_h)
assert abs((e_h - spectrum(v_h)[0]) / (dia_coeff(B_t) * var_h) - 1) < 0.01

# Rise of the level once the charge readjusts, as a fraction of the fixed-V rise,
# if all electrons share one envelope. A separate envelope for each k changes
# this at the same order, B^2: the Hartree level then rises by about 0.86 of
# the fixed-V value.
frac_formula = 1 - 11 / 48 * N_s / N_star
b_t, b_0 = best_b(lambda x: fh_total(x, B_t)), best_b(fh_total)
frac_direct = (fh_level(b_t, B_t) - fh_level(b_0)) / (dia_coeff(B_t) * var_fh)
tot_direct = (fh_total(b_t, B_t) - fh_total(b_0)) / (dia_coeff(B_t) * var_fh)
frac_hartree = (lev1 - lev0) / (tot1 - tot0)
assert abs(frac_direct - frac_formula) < 3e-3
assert abs(tot_direct - 1) < 3e-3
assert abs(frac_hartree - frac_formula) < 0.15

# ---- heavier mass along x: sum over subbands against the computed dispersion
levels, vecs = spectrum(v_h, count=40, vectors=True)
z_n0 = vecs[:, 1:].T @ (z * vecs[:, 0])
S = np.sum(z_n0**2 / (levels[1:] - levels[0]))


def mass_change(B):
    return 2 * HB / m_x * inv_l2(B)**2 * S


dk = 0.02
curv = (band(k_h + dk, B_t, v_h) + band(k_h - dk, B_t, v_h) - 2 * e_h) / dk**2
mass_direct = 1 - curv / (HB / m_x)
assert abs(mass_direct / mass_change(B_t) - 1) < 0.03

# ---- sizes of neglected effects
E_F = HB / (2 * m_x) * np.pi * N_s               # two spins, two valleys
gap = levels[1] - levels[0]
gap_prime = spectrum(v_h, mass=0.19)[0] - levels[0]
assert E_F < min(gap, gap_prime)
kT = sc.k * T_ex / sc.e
zeeman = sc.physical_constants['Bohr magneton'][0] * B_ex / sc.e   # g = 2
J = quad(lambda x: (x**2 * np.exp(-x) / 2)**(4 / 3), 0, 60)[0]


def image(x):
    return e2s / (16 * np.pi) * (eps_si - eps_ox) / (eps_si + eps_ox) * c_inv * x


def exchange(x):
    return (-0.75 * (3 / np.pi)**(1 / 3) * e2s / (4 * np.pi)
            * (N_s / 2)**(1 / 3) * J * x**(1 / 3))


var_im = 3 / best_b(lambda x: fh_total(x) + image(x))**2
var_x = 3 / best_b(lambda x: fh_total(x) + exchange(x))**2
var_both = 3 / best_b(lambda x: fh_total(x) + image(x) + exchange(x))**2
width = N_d / N_acc
curve = float(square_u) / b**2 / (2 * width) / (c_mean / b)
kappa = np.sqrt(2 * m_ox * barrier / HB)
p_ox = b**3 / 2 * (m_ox / (m_z * kappa))**2 / (2 * kappa)
F_ox = E2 / eps_ox * (N_s + N_d) * 10            # V/nm to MV/cm


def show(label, value, unit='', fmt='.4g'):
    print(f'{label}: {value:{fmt}} {unit}'.rstrip())


show('m_z', m_z, 'm0')
show('m_x', m_x, 'm0')
show('permittivity of Si (relative)', eps_si)
show('permittivity of SiO2 (relative)', eps_ox)
show('N_s', N_s * 1e14, 'cm^-2')
show('N_d', N_d * 1e14, 'cm^-2')
show('acceptor density', N_acc * 1e21, 'cm^-3')
show('B', B_ex, 'T')
show('T', T_ex, 'K')
show('N*', N_star * 1e14, 'cm^-2')
show('b', b, 'nm^-1')
show('mean position 3/b', 3 / b, 'nm')
show('variance 3/b^2', var_fh, 'nm^2')
show('rms spread', np.sqrt(var_fh), 'nm')
show('magnetic length', inv_l2(B_ex)**-0.5, 'nm')
show('e^2 B^2/(2 m_x)', dia_coeff(B_ex) * 1e3, 'meV/nm^2')
show('diamagnetic rise D', D_ex * 1e3, 'meV')
show('D in joule', D_ex * sc.e, 'J')
show('shift of minimum -eB<z>/hbar', -inv_l2(B_ex) * 3 / b, 'nm^-1')
show('exact-FH potential: k of minimum, 10 T', k_min[B_ex], 'nm^-1')
show('exact-FH potential: rise at 10 T', shift[B_ex] * 1e3, 'meV')
show('relative shortfall at 1 T', miss[1.0], fmt='.3e')
show('relative shortfall at 2 T', miss[2.0], fmt='.3e')
show('relative shortfall at 10 T', miss[B_ex], fmt='.3e')
show('shortfall ratio 2 T / 1 T', miss_ratio, fmt='.3f')
show('FH total energy per electron', fh_total(b) * 1e3, 'meV')
show('Hartree total energy per electron', tot0 * 1e3, 'meV')
show('FH subband level', fh_level(b) * 1e3, 'meV')
show('Hartree subband level', lev0 * 1e3, 'meV')
show('Hartree mean position', z_h, 'nm')
show('Hartree variance', var_h, 'nm^2')
show('D with Hartree variance', dia_coeff(B_ex) * var_h * 1e3, 'meV')
show('level rise / D, readjusted, formula', frac_formula)
show('level rise / D, readjusted, FH direct 2 T', frac_direct)
show('total-energy rise / D, FH direct 2 T', tot_direct, fmt='.5f')
show('level rise / total rise, Hartree 2 T', frac_hartree)
show('level rise with shared envelope, formula, 10 T', frac_formula * D_ex * 1e3, 'meV')
show('relative mass change 2 T, sum', mass_change(B_t), fmt='.3e')
show('relative mass change 2 T, dispersion', mass_direct, fmt='.3e')
show('relative mass change 10 T, sum', mass_change(B_ex))
show('Fermi energy', E_F * 1e3, 'meV')
show('estimated mean lowering at Fermi edges along x, 10 T', mass_change(B_ex) * E_F * 1e3, 'meV')
show('gap to next subband', gap * 1e3, 'meV')
show('gap to lowest subband of other valleys', gap_prime * 1e3, 'meV')
show('kT', kT * 1e3, 'meV')
show('Zeeman shift of each spin (+/-), g = 2', zeeman * 1e3, 'meV')
show('FH variance with image potential', var_im, 'nm^2')
show('FH variance with local exchange', var_x, 'nm^2')
show('FH variance with both', var_both, 'nm^2')
show('depletion width', width, 'nm')
show('depletion curvature / linear term', curve)
show('oxide barrier (rough)', barrier, 'eV')
show('oxide mass (rough)', m_ox, 'm0')
show('probability in oxide', p_ox, fmt='.2e')
show('oxide field', F_ox, 'MV/cm', '.3g')
print('OK')
```

Running it gives:

```
m_z: 0.916 m0
m_x: 0.19 m0
permittivity of Si (relative): 11.7
permittivity of SiO2 (relative): 3.9
N_s: 1e+12 cm^-2
N_d: 2e+11 cm^-2
acceptor density: 3e+15 cm^-3
B: 10 T
T: 1.5 K
N*: 5.437e+11 cm^-2
b: 1.067 nm^-1
mean position 3/b: 2.813 nm
variance 3/b^2: 2.637 nm^2
rms spread: 1.624 nm
magnetic length: 8.113 nm
e^2 B^2/(2 m_x): 0.04628 meV/nm^2
diamagnetic rise D: 0.1221 meV
D in joule: 1.956e-23 J
shift of minimum -eB<z>/hbar: -0.04274 nm^-1
exact-FH potential: k of minimum, 10 T: -0.04199 nm^-1
exact-FH potential: rise at 10 T: 0.1171 meV
relative shortfall at 1 T: 4.711e-04
relative shortfall at 2 T: 1.900e-03
relative shortfall at 10 T: 4.044e-02
shortfall ratio 2 T / 1 T: 4.034
FH total energy per electron: 35.48 meV
Hartree total energy per electron: 34.57 meV
FH subband level: 50.44 meV
Hartree subband level: 49.45 meV
Hartree mean position: 2.641 nm
Hartree variance: 1.688 nm^2
D with Hartree variance: 0.07811 meV
level rise / D, readjusted, formula: 0.5785
level rise / D, readjusted, FH direct 2 T: 0.5786
total-energy rise / D, FH direct 2 T: 0.99986
level rise / total rise, Hartree 2 T: 0.6744
level rise with shared envelope, formula, 10 T: 0.07063 meV
relative mass change 2 T, sum: 6.028e-04
relative mass change 2 T, dispersion: 6.016e-04
relative mass change 10 T, sum: 0.01507
Fermi energy: 6.3 meV
estimated mean lowering at Fermi edges along x, 10 T: 0.09493 meV
gap to next subband: 18.08 meV
gap to lowest subband of other valleys: 18.05 meV
kT: 0.1293 meV
Zeeman shift of each spin (+/-), g = 2: 0.5788 meV
FH variance with image potential: 3.28 nm^2
FH variance with local exchange: 2.43 nm^2
FH variance with both: 3.032 nm^2
depletion width: 666.7 nm
depletion curvature / linear term: 0.002813
oxide barrier (rough): 3.1 eV
oxide mass (rough): 0.5 m0
probability in oxide: 3.48e-04
oxide field: 0.557 MV/cm
OK
```
